**Radial relaxation missing from a small spin-orbit state-interaction basis**

For one p electron in a fixed central field, the smallest state-interaction (SI) basis gives the splitting 3ζ/2, while relaxed orbitals add 3S/4 at second order, plus higher orders. Here ζ is the spin-orbit integral over the scalar valence orbital, and S is the second-order sum over all other p levels. The program asserts that the basis-set levels agree with direct radial integration and that the splitting agrees with the four-component Dirac value within 1%. It also asserts that S matches the curvature of the level with coupling strength, that the integral of the relaxed spin-orbit integral reproduces the splitting, and that an explicit sum over singly excited determinants gives 3S/4. Explicit SI matrices are compared with the formula for the smallest basis and with the separate radial problems for a larger one. For the model with nuclear charge 80, the SI splitting is 0.0428 hartree and the relaxed one 0.0538 hartree, a deficit of 20% relative to the latter. Adding 7p and 8p changes little, while adding all virtual levels without the core p levels overshoots to 0.1034 hartree. The deficit is asserted to grow through the three models with charges 30, 50 and 80.

## Numerical verification

```python
"""Why a small spin-orbit state-interaction (SI) basis underestimates p splittings.

Result under test, for one p electron in a fixed central field V(r):
  smallest SI basis:   splitting = 3/2 zeta
  relaxed orbitals:    splitting = 3/2 zeta + 3/4 S + higher orders
                                 = integral of zeta(a) over a from -1 to 1/2
a = l.s is 1/2 for p3/2 and -1 for p1/2; zeta is the spin-orbit integral over
the scalar valence orbital, zeta(a) the same over the orbital relaxed at a.
S = sum over other p levels m of xi[m,v]^2/(e[m]-e[v]), v = valence level.
Two-component Hamiltonian: V + sigma.p K sigma.p, K = c^2/(2c^2-V), whose
spin-orbit part is xi(r) l.s with xi = 2 K'(r)/r.  Hartree atomic units.
The radial Dirac equation, integrated directly, is the independent reference.
"""
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq
from scipy.special import erf

c = 1.0 / fine_structure
to_cm = physical_constants["hartree-inverse meter relationship"][0] / 100
rho = 1.0e-4             # nuclear smearing length, bohr
target = -0.2            # scalar valence energy, hartree


def screening(r, Z, d):
    """Effective charge q(r) and its derivative."""
    H = d * (Z - 1) ** 0.4
    decay = np.exp(-r / d)
    den = -H * np.expm1(-r / d) + decay
    return 1 + (Z - 1) * decay / den, -(Z - 1) * H / d * decay / den**2


def potential(r, Z, d):
    return -screening(r, Z, d)[0] * erf(r / rho) / r


def potential_slope(r, Z, d):
    q, dq = screening(r, Z, d)
    nuc = erf(r / rho)
    dnuc = 2 / (np.sqrt(np.pi) * rho) * np.exp(-(r / rho) ** 2)
    return q * nuc / r**2 - dq * nuc / r - q * dnuc / r


# Gaussian p functions R(r) = N r exp(-alpha r^2), logarithmic quadrature
t = np.linspace(np.log(1e-7), np.log(300.0), 3000)
r = np.exp(t)
weight = r**3 * (t[1] - t[0])           # r^2 dr
alpha = 2e-3 * 1.8 ** np.arange(44)
gauss = np.exp(-alpha[:, None] * r**2)
R = r * gauss
dR = (1 - 2 * alpha[:, None] * r**2) * gauss
norm = np.sqrt((R**2) @ weight)[:, None]
R, dR = R / norm, dR / norm
overlap = (R * weight) @ R.T
radius = (R * weight * r) @ R.T


def matrices(Z, d):
    V = potential(r, Z, d)
    K = c**2 / (2 * c**2 - V)
    slope = c**2 * potential_slope(r, Z, d) / (2 * c**2 - V) ** 2
    H = (dR * weight * K) @ dR.T
    H += (R * weight * (2 * K / r**2 + V)) @ R.T
    X = (R * weight * 2 * slope / r) @ R.T
    return (H + H.T) / 2, (X + X.T) / 2


def build(Z, n):
    """Choose the screening length so that the scalar np level is at target."""
    def miss(d):
        return eigvalsh(matrices(Z, d)[0], overlap)[n - 2] - target
    d = brentq(miss, 0.2, 3.0, xtol=1e-10)
    return (d,) + matrices(Z, d)


def relaxed(H, X, a, v):
    e, C = eigh(H + a * X, overlap)
    return e[v], C[:, v]


def integrate_level(Z, d, kappa, guess, dirac):
    """Eigenvalue by two-sided integration of the radial equations."""
    def mismatch(E):
        shift = E if dirac else 0.0

        def rhs(s, y):
            x = np.exp(s)
            V = potential(x, Z, d)
            P, Q = y
            return [-kappa * P + x * (2 * c**2 + shift - V) / c * Q,
                    kappa * Q - x * (E - V) / c * P]
        r0, rm, r1 = 1e-6, 3.0, 40.0
        V0 = potential(r0, Z, d)
        if kappa == 1:
            Q0 = 3 * r0 * c / (2 * c**2 + shift - V0)
        else:
            Q0 = -(E - V0) * r0**3 / (5 * c)
        opts = dict(method="DOP853", rtol=1e-10, atol=1e-30)
        out = solve_ivp(rhs, (np.log(r0), np.log(rm)),
                        [1.0, Q0 / r0**2], **opts).y[:, -1]
        A1 = 2 * c**2 + shift - potential(r1, Z, d)
        Q1 = c * (-np.sqrt(-2 * E) + kappa / r1) / A1
        inn = solve_ivp(rhs, (np.log(r1), np.log(rm)),
                        [1e-10, 1e-10 * Q1], **opts).y[:, -1]
        return out[0] * inn[1] - out[1] * inn[0]
    return brentq(mismatch, guess - 0.004, guess + 0.004, xtol=1e-10)


# ---- heavy model atom -------------------------------------------------------
Z, n = 80, 6
v = n - 2
d, H, X = build(Z, n)
e, C = eigh(H, overlap)
xi = C.T @ X @ C
zeta = xi[v, v]
first = 1.5 * zeta
E32, C32 = relaxed(H, X, 0.5, v)
E12, C12 = relaxed(H, X, -1.0, v)
full = E32 - E12

# basis levels against direct integration; then the four-component splitting
z12 = integrate_level(Z, d, 1, E12, False)
z32 = integrate_level(Z, d, -2, E32, False)
assert abs(z12 - E12) < 2e-5 and abs(z32 - E32) < 2e-5
D12 = integrate_level(Z, d, 1, E12, True)
D32 = integrate_level(Z, d, -2, E32, True)
dirac_split = D32 - D12
assert abs(dirac_split / full - 1) < 0.01
assert dirac_split > first

# second-order response, by families, against curvature of the exact level
others = np.arange(len(e)) != v
terms = np.zeros(len(e))
terms[others] = xi[others, v] ** 2 / (e[others] - e[v])
S = terms.sum()
S_core, S_virtual = terms[:v].sum(), terms[v + 1:].sum()
S_bound = terms[v + 1:][e[v + 1:] < 0].sum()
S_mid = terms[(e >= 0) & (e < 100)].sum()
S_high = terms[e >= 100].sum()
h = 0.05
curvature = (relaxed(H, X, h, v)[0] + relaxed(H, X, -h, v)[0] - 2 * e[v]) / h**2
assert S > 0 and abs(-curvature / 2 / S - 1) < 0.02
second = first + 0.75 * S

# relaxed spin-orbit integrals and the integral identity for the splitting
nodes, gw = np.polynomial.legendre.leggauss(12)
integral = 0.0
for x, w in zip(nodes, gw):
    orb = relaxed(H, X, -0.25 + 0.75 * x, v)[1]
    integral += 0.75 * w * (orb @ X @ orb)
assert abs(integral - full) < 1e-5
zeta12, zeta32 = C12 @ X @ C12, C32 @ X @ C32
assert zeta12 > zeta > zeta32
r12, r0, r32 = [q @ radius @ q for q in (C12, C[:, v], C32)]
assert r12 < r0 < r32
common = abs(C12 @ overlap @ C32)

# explicit SI matrices in the product basis of orbital and spin components
Lz, Lp = np.diag([1.0, 0.0, -1.0]), np.sqrt(2) * np.eye(3, k=1)
Sz, Sp = np.diag([0.5, -0.5]), np.eye(2, k=1)
LS = np.kron(Lz, Sz) + 0.5 * (np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp))


def si_levels(index):
    return eigvalsh(np.kron(np.diag(e[index]), np.eye(6))
                    + np.kron(xi[np.ix_(index, index)], LS))


def list_splitting(index, position):
    h0, x0 = np.diag(e[index]), xi[np.ix_(index, index)]
    return (eigvalsh(h0 + 0.5 * x0)[position]
            - eigvalsh(h0 - x0)[position])


six = si_levels([v])
assert np.ptp(six[:2]) < 1e-10 and np.ptp(six[2:]) < 1e-10
assert abs(six[2] - six[0] - first) < 1e-10
three = list_splitting([v, v + 1, v + 2], 0)
eighteen = si_levels([v, v + 1, v + 2])
assert abs(eighteen[2] - eighteen[0] - three) < 1e-10
virtual_only = list_splitting(np.arange(v, len(e)), 0)
core_only = list_splitting(np.arange(v + 1), v)
assert abs(list_splitting(np.arange(len(e)), v) - full) < 1e-6

# singly excited determinants: closed p core plus one valence spinor
channels = [0.5] * 4 + [-1.0] * 2


def determinant_second_order(valence_channel):
    total = 0.0
    for k, a in enumerate(channels):
        occupied = v + (k == valence_channel)
        for i in range(occupied):
            for m in range(occupied, len(e)):
                total += a**2 * xi[i, m] ** 2 / (e[i] - e[m])
    return total


det_difference = determinant_second_order(0) - determinant_second_order(5)
assert abs(det_difference - 0.75 * S) < 1e-8

# ---- trend at fixed scalar valence energy -----------------------------------
trend = []
for Zt, nt in ((30, 4), (50, 5), (80, 6)):
    dt, Ht, Xt = build(Zt, nt)
    orb = relaxed(Ht, Xt, 0.0, nt - 2)[1]
    small = 1.5 * (orb @ Xt @ orb)
    big = relaxed(Ht, Xt, 0.5, nt - 2)[0] - relaxed(Ht, Xt, -1.0, nt - 2)[0]
    trend.append((Zt, nt, dt, small, big, 100 * (1 - small / big)))
assert 0 < trend[0][5] < trend[1][5] < trend[2][5]


def show(label, value, unit="hartree", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"model: nuclear charge {Z}, valence level {n}p")
show("nuclear smearing length", rho, "bohr")
show("screening length d", d, "bohr")
show("scalar 6p energy", e[v])
show("scalar 5p energy", e[v - 1], digits=4)
show("scalar 7p energy", e[v + 1])
show("scalar 8p energy", e[v + 2])
show("zeta over scalar 6p", zeta)
show("smallest SI splitting, 3/2 zeta", first)
show("smallest SI splitting", first * to_cm, "cm^-1", 0)
show("relaxed 6p1/2 energy", E12)
show("relaxed 6p3/2 energy", E32)
show("relaxed splitting", full)
show("relaxed splitting", full * to_cm, "cm^-1", 0)
show("four-component Dirac splitting", dirac_split)
show("SI deficit relative to relaxed", 100 * (1 - first / full), "percent", 2)
show("S, all levels", S)
show("S, core p levels", S_core)
show("S, all virtual p levels", S_virtual)
show("S, virtuals below 0 hartree, in this basis", S_bound)
show("S, virtuals from 0 to 100 hartree, in this basis", S_mid)
show("S, virtuals above 100 hartree, in this basis", S_high)
show("3/4 S", 0.75 * S)
show("3/4 S from explicit determinants", det_difference)
show("splitting through second order", second)
show("remainder beyond second order", full - second)
show("zeta over relaxed 6p1/2", zeta12)
show("zeta over relaxed 6p3/2", zeta32)
show("integral of zeta(a)", integral)
show("mean radius 6p1/2", r12, "bohr", 4)
show("mean radius scalar 6p", r0, "bohr", 4)
show("mean radius 6p3/2", r32, "bohr", 4)
show("radial overlap of 6p1/2 and 6p3/2", common, "(no unit)")
show("splitting, list 6p 7p 8p", three)
show("splitting, list 6p and all virtuals", virtual_only)
show("splitting, list core p and 6p", core_only)
for Zt, nt, dt, small, big, lack in trend:
    print(f"Z={Zt} {nt}p: d {dt:.4f} bohr, SI {small:.6f} hartree, "
          f"relaxed {big:.6f} hartree, deficit {lack:.2f} percent")
print("every check passed")
```

Running it gives:

```
model: nuclear charge 80, valence level 6p
nuclear smearing length: 0.000100 bohr
screening length d: 0.695529 bohr
scalar 6p energy: -0.200000 hartree
scalar 5p energy: -3.5779 hartree
scalar 7p energy: -0.067038 hartree
scalar 8p energy: -0.035467 hartree
zeta over scalar 6p: 0.028557 hartree
smallest SI splitting, 3/2 zeta: 0.042836 hartree
smallest SI splitting: 9401 cm^-1
relaxed 6p1/2 energy: -0.241247 hartree
relaxed 6p3/2 energy: -0.187471 hartree
relaxed splitting: 0.053775 hartree
relaxed splitting: 11802 cm^-1
four-component Dirac splitting: 0.053768 hartree
SI deficit relative to relaxed: 20.34 percent
S, all levels: 0.008132 hartree
S, core p levels: -0.011552 hartree
S, all virtual p levels: 0.019684 hartree
S, virtuals below 0 hartree, in this basis: 0.001299 hartree
S, virtuals from 0 to 100 hartree, in this basis: 0.009902 hartree
S, virtuals above 100 hartree, in this basis: 0.008483 hartree
3/4 S: 0.006099 hartree
3/4 S from explicit determinants: 0.006099 hartree
splitting through second order: 0.048935 hartree
remainder beyond second order: 0.004840 hartree
zeta over relaxed 6p1/2: 0.062126 hartree
zeta over relaxed 6p3/2: 0.022036 hartree
integral of zeta(a): 0.053775 hartree
mean radius 6p1/2: 2.9988 bohr
mean radius scalar 6p: 3.4157 bohr
mean radius 6p3/2: 3.5895 bohr
radial overlap of 6p1/2 and 6p3/2: 0.973543 (no unit)
splitting, list 6p 7p 8p: 0.043391 hartree
splitting, list 6p and all virtuals: 0.103357 hartree
splitting, list core p and 6p: 0.038238 hartree
Z=30 4p: d 0.6841 bohr, SI 0.005168 hartree, relaxed 0.005293 hartree, deficit 2.37 percent
Z=50 5p: d 0.7361 bohr, SI 0.015175 hartree, relaxed 0.016294 hartree, deficit 6.87 percent
Z=80 6p: d 0.6955 bohr, SI 0.042836 hartree, relaxed 0.053775 hartree, deficit 20.34 percent
every check passed
```
